# Which dielectric constant screens an exciton: Haken estimate for GaAs, ZnO, LiF: a numerical check

```python
# Exciton coupled to one LO phonon (Froehlich model), Hartree atomic units.
# me, mh band masses; M, mu total and reduced mass; w LO energy; einf, e0 dielectric
# constants; 1/es = 1/einf - 1/e0; eta = einf/es; Rinf = mu/(2 einf^2); a = einf/mu;
# kappa_i = sqrt(2 m_i w); alpha_i = m_i/(es kappa_i); D_i = w + q^2/(2 m_i).
# Haken: V = -1/(e0 r) - (exp(-kappa_e r) + exp(-kappa_h r))/(2 es r).
# Result under test, binding from the polaron gap to first order in 1/es:
#   Eb = Rinf (1 - 2 eta F) - A + B,  F = 1 - (1/2) sum_i (1 + kappa_i a/2)^-2,
# from <rho G rho> = (1-f)(1/De+1/Dh) - f q^2/(2 mu De Dh) + <v|G|v>/mu^2.
# With b = kappa_e a, c = kappa_h a:
#   A = 4 eta Rinf (b^2+c^2)(4+b+c)/((b+c)(2+b)^2(2+c)^2);
#   B tends to the polaron-mass term Rinf sum_i (mu/m_i) alpha_i/6 for w >> Rinf.
# Reduced units: length a, energy Rinf, H = -Laplacian - 2/r, se = me/M, sh = mh/M,
# De = w + sh q^2, Dh = w + se q^2, phonon sum = (2 eta w/pi) * integral dq.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn
from scipy.constants import physical_constants

MEV = physical_constants['Hartree energy in eV'][0] * 1e3

# inverse dielectric function of a single polar oscillator
z, wT, ei, es0 = sp.symbols('z wT ei es0', positive=True)
wL2 = wT**2 * es0 / ei
eps = ei + (es0 - ei) * wT**2 / (wT**2 - z**2)
assert sp.simplify(1/eps - (1/ei - (1/ei - 1/es0) * wL2 / (wL2 - z**2))) == 0

def integ(g, lo=0.0):
    return quad(g, lo, lo + 1, limit=200)[0] + quad(g, lo + 1, np.inf, limit=200)[0]

def form(q):
    return 16.0 / (4.0 + q*q)**2

def frac(w, sh):
    return 1 - 0.5 * sum((1 + np.sqrt(w/s)/2)**-2 for s in (sh, 1 - sh))

def bind_basis(eta, w, sh, wts=(0.5, 0.5), kin=1.0):
    ze = 1.6**np.arange(-6, 9)
    Z = ze[:, None] + ze[None, :]
    nrm = np.outer(2*ze**1.5, 2*ze**1.5)
    S = 2/Z**3 * nrm
    H = kin * 2*np.outer(ze, ze)/Z**3 - 2*(1 - eta)/Z**2
    for c, s in zip(wts, (sh, 1 - sh)):
        H = H - 2*eta*c/(Z + np.sqrt(w/s))**2
    sv, U = eigh(S)
    X = U[:, sv > 1e-11] / np.sqrt(sv[sv > 1e-11])
    return -eigh(X.T @ (H*nrm) @ X, eigvals_only=True)[0]

def bind_grid(eta, w, sh, step=0.01):
    x = step * np.arange(1, 6001)
    V = -2*(1 - eta)/x - eta*(np.exp(-np.sqrt(w/sh)*x) + np.exp(-np.sqrt(w/(1 - sh))*x))/x
    return -eigh_tridiagonal(2/step**2 + V, -np.ones(5999)/step**2, eigvals_only=True,
                             select='i', select_range=(0, 0))[0]

# partial-wave Coulomb Green function on a radial grid
h, N = 0.02, 800
r = h * np.arange(1, N + 1)
u = 2 * r * np.exp(-r)
E1s = -2 * (np.sqrt(1 + h*h) - 1) / h**2      # 1s eigenvalue of the discretized operator

def sph_j(x, lmax):
    R = np.empty((lmax + 1,) + x.shape)
    ratio = np.zeros_like(x)
    for l in range(max(int(np.abs(x).max()), lmax) + 60, 0, -1):
        ratio = x / (2*l + 1 - x*ratio)
        if l <= lmax:
            R[l] = ratio
    R[0] = np.sin(x) / x
    return np.cumprod(R, axis=0)

xt = np.array([0.013, 1.7, 22.3, 91.1, 155.5])
assert np.abs(sph_j(xt, 70) - spherical_jn(np.arange(71)[:, None], xt[None, :])).max() < 1e-9

def source(k, deriv, L=70):
    j = sph_j(r[:, None] * k[None, :], L + 1)
    if deriv:
        l3 = np.arange(L + 1)[:, None, None]
        s = -(l3 + 1) * j[1:]
        s[1:] += l3[1:] * j[:L]
        s = s / (2*l3 + 1)
    else:
        s = j[:L + 1]
    return np.ascontiguousarray((s * u[None, :, None]).transpose(1, 0, 2))

def green(s1, s2, c):
    ll = np.arange(s1.shape[1])
    off = -1/h**2
    d0 = 2/h**2 + (ll*(ll + 1))[None, :]/r[:, None]**2 - 2/r[:, None] - E1s
    D = d0[0][:, None] + c
    y1, y2 = s1[0], s2[0]
    acc = y1*y2/D
    for n in range(1, N):
        m = off/D
        D = d0[n][:, None] + c - off*m
        y1 = s1[n] - m*y1
        y2 = s2[n] - m*y2
        acc = acc + y1*y2/D
    return h * ((2*ll + 1)[:, None] * acc).sum(0)

# pointwise test of the decomposition: direct source against derivative source
w, sh = 0.4, 0.7
q = np.array([0.3, 1.0, 2.5, 5.0])
k1, k2, c = sh*q, -(1 - sh)*q, w + sh*(1 - sh)*q*q
De, Dh = w + sh*q*q, w + (1 - sh)*q*q
rho = source(k1, False) - source(k2, False)
direct = green(rho, rho, c)
v = source(k1, True)*(k1/De) - source(k2, True)*(k2/Dh)
haken_part = (1 - form(q))*(1/De + 1/Dh)
split = haken_part - form(q)*q*q/(De*Dh) + 4*green(v, v, c)
assert np.abs(split/direct - 1).max() < 3e-3
assert np.abs(haken_part/direct - 1).max() > 0.2
for a_, b_, c_, d_ in zip(q, direct, split, haken_part):
    print(f"w/Rinf=0.4 mh/M=0.7 qa={a_}: direct {b_:.4f} split {c_:.4f} Haken part {d_:.4f} (1/Rinf)")

tg, wg = np.polynomial.legendre.leggauss(28)
tg, wg = (tg + 1)/2, wg/2

def A_quad(w, sh):
    return 2*w/np.pi*integ(lambda x: form(x)*x*x/((w + sh*x*x)*(w + (1 - sh)*x*x)))

def A_closed(w, sh):
    b, c = np.sqrt(w/sh), np.sqrt(w/(1 - sh))
    return 4*(b*b + c*c)*(4 + b + c)/((b + c)*(2 + b)**2*(2 + c)**2)

def AB(w, sh, kc=10.0, L=70):
    """A and B in units of eta*Rinf; grid and cutoff limit B to about 1% at w/Rinf = 30."""
    se = 1 - sh
    g = kc*np.expm1(5*tg)/np.expm1(5)
    wt = wg*kc*5*np.exp(5*tg)/np.expm1(5)
    B = 0.0
    for s in (sh, se):
        src = source(g, True, L)
        W = green(src, src, w + (1 - s)/s*g*g)
        B += np.sum(wt*4*g*g/(w + g*g/s)**2*W)/s
        B += integ(lambda k: 4*k*k/(3*(w + k*k/s)**3), kc)/s    # free-resolvent tail
    W = green(source(sh*g, True, L), source(-se*g, True, L), w + se*sh*g*g)
    B += np.sum(wt*8*se*sh*g*g/((w + sh*g*g)*(w + se*g*g))*W)
    A = A_quad(w, sh)
    assert abs(A/A_closed(w, sh) - 1) < 1e-4
    return A, 2*w/np.pi*B

def mass_term(w, sh):
    return sum(s*np.sqrt(w/s)/w/6 for s in (sh, 1 - sh))

# equal-mass model: crossover of the Haken term alone (F = 1/2), and limits
wc = 2*(np.sqrt(2) - 1)**2
Fnum = (1 - bind_basis(1e-3, wc, 0.5))/2e-3
assert abs(Fnum - 0.5) < 2e-3
print(f"equal masses: w/Rinf={wc:.4f}, Rinf/w={1/wc:.3f}, F from eigenvalue {Fnum:.4f}")
big = bind_basis(0.5, 400.0, 0.5)/0.25
assert 1 < big < 1.01
print(f"equal masses eta=0.5 w/Rinf=400: E_H/R0 = {big:.4f}")
rem = bind_basis(0.5, 1e-3, 0.5) - (1 - 0.5*2*np.sqrt(2e-3))
assert abs(rem/(0.75*0.5*4e-3) - 1) < 0.05
print(f"eta=0.5 w/Rinf=0.001: E_H-Rinf+sum(alpha w) = {rem:.6f}, formula {0.75*0.5*4e-3:.6f} Rinf")
res = {x: AB(x, 0.5) for x in (0.01, 0.1, 30.0)}
res[300.0] = AB(300.0, 0.5, kc=25.0, L=170)
for x, (A, B) in res.items():
    print(f"equal masses w/Rinf={x}: A={A:.5f} B={B:.5f} mass term={mass_term(x, 0.5):.5f} (eta Rinf)")
dev30, dev300 = [abs(res[x][1]/mass_term(x, 0.5) - 1) for x in (30.0, 300.0)]
assert dev30 < 0.15 and dev300 < 0.05 and dev300 < dev30
assert res[30.0][1] < res[30.0][0] and res[300.0][1] > res[300.0][0]
assert res[0.1][1]/mass_term(0.1, 0.5) < 0.6
c1, c2 = [1 - res[x][1]/res[x][0] for x in (0.01, 0.1)]
assert 0 < c1 < 0.2 and c1 < c2
wx = brentq(lambda x: A_closed(x, 0.5) - mass_term(x, 0.5), 30.0, 300.0)
print(f"equal masses: A equals the mass term at w/Rinf = {wx:.1f}")
# A cancels the 4/w Haken correction at large w; leftover is of relative order 1/sqrt(w)
wl = 3000.0
hak = 2*(1 - frac(wl, 0.7))
assert abs(A_quad(wl, 0.7)/hak - 1) < 0.05 and abs(hak*wl/4 - 1) < 0.1
print(f"mh/M=0.7 w/Rinf={wl:.0f}: 2(1-F)={hak:.6f} A={A_quad(wl, 0.7):.6f} 4/w={4/wl:.6f} (eta Rinf)")

def fourier(g, x):
    inner = quad(lambda p: g(p)*np.sinc(p*x/np.pi), 0, 2, limit=400,
                 points=[0.02, 0.1, 0.5])[0]
    return inner + quad(lambda p: g(p)/(p*x), 2, np.inf, weight='sin', wvar=x)[0]

# rough recalled inputs: me, mh, einf, e0, w_LO (meV), rough measured binding (meV)
mats = {'GaAs': (0.067, 0.15, 11.0, 13.0, 36.0, 4.0),
        'ZnO': (0.24, 0.6, 3.7, 8.2, 72.0, 60.0),
        'LiF': (0.9, 4.0, 1.9, 9.0, 82.0, 2000.0)}
verdicts = {}
for name, (me, mh, einf, e0, wmev, rough) in mats.items():
    om = wmev/MEV
    M = me + mh
    mu, ies = me*mh/M, 1/einf - 1/e0
    eta, Ri, R0, a = einf*ies, mu/(2*einf**2), mu/(2*e0**2), einf/mu
    ke, kh = np.sqrt(2*me*om), np.sqrt(2*mh*om)
    ae, ah = me*ies/ke, mh*ies/kh
    w, sh, pref = om/Ri, mh/M, om*ies/np.pi
    for m_, al in ((me, ae), (mh, ah)):
        assert abs(pref*integ(lambda p: 1/(om + p*p/(2*m_)))/(al*om) - 1) < 1e-6
    gH = lambda p: 1/(om + p*p/(2*me)) + 1/(om + p*p/(2*mh))
    gP = lambda p: gH(p) + p*p/(2*mu*(om + p*p/(2*me))*(om + p*p/(2*mh)))
    for x in (2.0, 10.0, 30.0):
        vH = ies/x*(1 - (np.exp(-ke*x) + np.exp(-kh*x))/2)
        vP = ies/x*(1 - (mh*np.exp(-kh*x) - me*np.exp(-ke*x))/(mh - me))
        assert abs(pref*fourier(gH, x)/vH - 1) < 1e-5
        assert abs(pref*fourier(gP, x)/vP - 1) < 1e-5
    F = frac(w, sh)
    assert abs(pref*integ(lambda x: form(x)*gH(x/a))/a/(2*eta*Ri*F) - 1) < 1e-6
    assert abs((1 - bind_basis(1e-3, w, sh))/2e-3 - F) < 2e-3
    EH = bind_basis(eta, w, sh)*Ri
    assert abs(bind_grid(eta, w, sh)*Ri/EH - 1) < 2e-4
    gap = (ae + ah)*om
    E1 = Ri*(1 - 2*eta*F)
    assert max(R0, Ri - gap, E1) < EH < Ri
    A, B = [eta*Ri*t for t in AB(w, sh)]
    if name == 'GaAs':
        assert abs(eta*Ri*AB(w, sh, 8.0)[1]/B - 1) < 0.01
    E2 = E1 - A + B
    shift = E2 - Ri + gap
    assert shift > 0
    verdicts[name] = 'eps0' if Ri < om else ('epsinf' if R0 > om else 'undecided')
    print(f"{name} rough inputs: me={me} mh={mh} einf={einf} e0={e0} w={wmev} meV={om:.4e} Ha")
    print(f" mu={mu:.4f} 1/es={ies:.4f} eta={eta:.4f} a_inf={a:.2f} a_0={e0/mu:.2f} bohr")
    print(f" R0={R0:.4e} Ha={R0*MEV:.2f} meV, Rinf={Ri:.4e} Ha={Ri*MEV:.2f} meV")
    print(f" R0/w={R0/om:.3f} Rinf/w={Ri/om:.3f} verdict: {verdicts[name]}")
    print(f" 1/ke={1/ke:.2f} 1/kh={1/kh:.2f} bohr, ke*a={ke*a:.3f} kh*a={kh*a:.3f} F={F:.4f}")
    print(f" alpha_e={ae:.3f} alpha_h={ah:.3f} gap shift={gap:.4e} Ha={gap*MEV:.2f} meV")
    print(f" full Haken E_H={EH:.4e} Ha={EH*MEV:.2f} meV, eps_eff={np.sqrt(mu/(2*EH)):.2f}")
    print(f" first-order Haken={E1:.4e} A={A:.4e} B={B:.4e} mass term={eta*Ri*mass_term(w, sh):.4e} Ha")
    print(f" exact first-order Eb={E2:.4e} Ha={E2*MEV:.2f} meV, F_exact={(Ri - E2)/(2*eta*Ri):.4f}")
    print(f" |dE|={shift:.4e} Ha, |dE|/Rinf={shift/Ri:.3f}, |dE|/w={shift/om:.3f}")
    print(f" depth below clamped gap: first-order {(Ri + shift)*MEV:.2f}, Haken {(EH + gap)*MEV:.2f} meV")
    if ah < 2:
        mep, mhp = me*(1 + ae/6), mh*(1 + ah/6)
        mup = mep*mhp/(mep + mhp)
        EP = bind_basis(eta, w, sh, (-me/(mh - me), mh/(mh - me)), mu/mup)*Ri
        print(f" Pollmann-Buettner form, mu_pol={mup:.4f}: Eb={EP:.4e} Ha={EP*MEV:.2f} meV")
    print(f" rough measured size (recalled, orientation only): {rough:.0f} meV")
assert verdicts == {'GaAs': 'eps0', 'ZnO': 'undecided', 'LiF': 'epsinf'}
print("all assertions hold")
```

Running it gives:

```
w/Rinf=0.4 mh/M=0.7 qa=0.3: direct 0.0655 split 0.0655 Haken part 0.1959 (1/Rinf)
w/Rinf=0.4 mh/M=0.7 qa=1.0: direct 0.4565 split 0.4565 Haken part 0.8416 (1/Rinf)
w/Rinf=0.4 mh/M=0.7 qa=2.5: direct 0.5057 split 0.5057 Haken part 0.5502 (1/Rinf)
w/Rinf=0.4 mh/M=0.7 qa=5.0: direct 0.1824 split 0.1824 Haken part 0.1790 (1/Rinf)
equal masses: w/Rinf=0.3431, Rinf/w=2.914, F from eigenvalue 0.5000
equal masses eta=0.5 w/Rinf=400: E_H/R0 = 1.0024
eta=0.5 w/Rinf=0.001: E_H-Rinf+sum(alpha w) = 0.001457, formula 0.001500 Rinf
equal masses w/Rinf=0.01: A=0.11521 B=0.10515 mass term=2.35702 (eta Rinf)
equal masses w/Rinf=0.1: A=0.24411 B=0.18213 mass term=0.74536 (eta Rinf)
equal masses w/Rinf=30.0: A=0.06694 B=0.03898 mass term=0.04303 (eta Rinf)
equal masses w/Rinf=300.0: A=0.01054 B=0.01345 mass term=0.01361 (eta Rinf)
equal masses: A equals the mass term at w/Rinf = 149.3
mh/M=0.7 w/Rinf=3000: 2(1-F)=0.001263 A=0.001236 4/w=0.001333 (eta Rinf)
GaAs rough inputs: me=0.067 mh=0.15 einf=11.0 e0=13.0 w=36.0 meV=1.3230e-03 Ha
 mu=0.0463 1/es=0.0140 eta=0.1538 a_inf=237.51 a_0=280.70 bohr
 R0=1.3702e-04 Ha=3.73 meV, Rinf=1.9138e-04 Ha=5.21 meV
 R0/w=0.104 Rinf/w=0.145 verdict: eps0
 1/ke=75.11 1/kh=50.20 bohr, ke*a=3.162 kh*a=4.732 F=0.8808
 alpha_e=0.070 alpha_h=0.105 gap shift=2.3242e-04 Ha=6.32 meV
 full Haken E_H=1.4207e-04 Ha=3.87 meV, eps_eff=12.77
 first-order Haken=1.3951e-04 A=4.7591e-06 B=2.0386e-06 mass term=2.5888e-06 Ha
 exact first-order Eb=1.3679e-04 Ha=3.72 meV, F_exact=0.9270
 |dE|=1.7784e-04 Ha, |dE|/Rinf=0.929, |dE|/w=0.134
 depth below clamped gap: first-order 10.05, Haken 10.19 meV
 Pollmann-Buettner form, mu_pol=0.0469: Eb=1.4036e-04 Ha=3.82 meV
 rough measured size (recalled, orientation only): 4 meV
ZnO rough inputs: me=0.24 mh=0.6 einf=3.7 e0=8.2 w=72.0 meV=2.6460e-03 Ha
 mu=0.1714 1/es=0.1483 eta=0.5488 a_inf=21.58 a_0=47.83 bohr
 R0=1.2748e-03 Ha=34.69 meV, Rinf=6.2611e-03 Ha=170.37 meV
 R0/w=0.482 Rinf/w=2.366 verdict: undecided
 1/ke=28.06 1/kh=17.75 bohr, ke*a=0.769 kh*a=1.216 F=0.5458
 alpha_e=0.999 alpha_h=1.579 gap shift=6.8217e-03 Ha=185.63 meV
 full Haken E_H=2.6782e-03 Ha=72.88 meV, eps_eff=5.66
 first-order Haken=2.5101e-03 A=1.0817e-03 B=6.0852e-04 mass term=1.2154e-03 Ha
 exact first-order Eb=2.0370e-03 Ha=55.43 meV, F_exact=0.6147
 |dE|=2.5975e-03 Ha, |dE|/Rinf=0.415, |dE|/w=0.982
 depth below clamped gap: first-order 241.06, Haken 258.50 meV
 Pollmann-Buettner form, mu_pol=0.2044: Eb=2.5211e-03 Ha=68.60 meV
 rough measured size (recalled, orientation only): 60 meV
LiF rough inputs: me=0.9 mh=4.0 einf=1.9 e0=9.0 w=82.0 meV=3.0134e-03 Ha
 mu=0.7347 1/es=0.4152 eta=0.7889 a_inf=2.59 a_0=12.25 bohr
 R0=4.5351e-03 Ha=123.41 meV, Rinf=1.0176e-01 Ha=2768.98 meV
 R0/w=1.505 Rinf/w=33.768 verdict: epsinf
 1/ke=13.58 1/kh=6.44 bohr, ke*a=0.190 kh*a=0.402 F=0.2364
 alpha_e=5.074 alpha_h=10.697 gap shift=4.7523e-02 Ha=1293.18 meV
 full Haken E_H=6.3998e-02 Ha=1741.47 meV, eps_eff=2.40
 first-order Haken=6.3805e-02 A=1.7777e-02 B=1.4759e-02 mass term=1.0357e-01 Ha
 exact first-order Eb=6.0787e-02 Ha=1654.10 meV, F_exact=0.2552
 |dE|=6.5523e-03 Ha, |dE|/Rinf=0.064, |dE|/w=2.174
 depth below clamped gap: first-order 2947.28, Haken 3034.64 meV
 rough measured size (recalled, orientation only): 2000 meV
all assertions hold
```
